**Wigner-Seitz versus minimal-distance replica selection in Wannier band interpolation**

The interpolant is $H^I_{mn}(\mathbf k)=\sum_{\mathbf R}w_{mn}(\mathbf R)e^{i\mathbf k\cdot\mathbf R}\tilde H_{mn}(\mathbf R)$, where $\tilde H$ is the back transform from a coarse grid with supercell vectors $\mathbf T$, and $w$ is shared equally by the minimisers of $|\mathbf R+\mathbf T|$ (WS) or of $|\mathbf R+\boldsymbol\tau_n-\boldsymbol\tau_m+\mathbf T|$ (MDRS, centres $\boldsymbol\tau$). MDRS is covariant under moving a function by a lattice vector and under symmetry operations that preserve the supercell lattice and map each function onto functions sharing one centre, while WS in general is not. The program asserts that $\tilde H$ equals the replica sum, that both rules are Hermitian and exact on the grid, that errors stay within $B=2\sum_{\mathbf R}(1-w)|H(\mathbf R)|$, and, for the chain, the error identity, the sliding-window formula and that random weights do not beat the MDRS bound. For the two-site chain (B at $(s+\frac12)a$, hopping $-te^{-|d|/\lambda}$, odd $N$, $|s+\frac12|\le N/2$) it asserts the WS splitting $2t\cosh[(s+\frac12)a/\lambda]/[\cosh(a/2\lambda)\sinh(Na/2\lambda)]$ at $\pi/a$ and zero for MDRS; at $N=5$ the output is 0.135, 0.879 and 6.48 eV for $s=0,1,2$. For a honeycomb on a $4\times4$ grid it asserts $H^{\rm WS}_{AB}(\mathbf K)=\tilde h(1,1)+\frac32\tilde h(2,-1)$, giving a splitting of 0.540 eV with the crossing displaced by 0.103 Å$^{-1}$, and a 120° rotation of the WS bands under a wrapped origin shift. A $p_x,p_y$ model tests threefold covariance and relabelling at the matrix level, with MDRS residuals at rounding level; WS violates the threefold law by 0.55 eV in the matrix elements, and relabelling changes its eigenvalues by 3.1 eV. It also asserts that MDRS splits the honeycomb bands at $\mathbf K$ on a $4\times5$ grid, and the chain bands at $\pi/a$ for bonding/antibonding functions and when a centre error exceeds the tie tolerance. The $4\times5$ splitting is not a gap: the crossing survives at a point close to $\mathbf K$.

## Check in Python

```python
# Wannier band interpolation: cell-origin Wigner-Seitz (WS) rule versus minimal-distance
# replica selection (MDRS). H_mn(R)=<w_m0|H|w_nR>, H(k)=sum_R exp(ikR)H(R), centres tau,
# d=R+tau_n-tau_m, T = supercell vectors of the q grid, Ht(R)=(1/Nq)sum_q exp(-iqR)H(q).
# Interpolant HI(k)=sum_R w_mn(R)exp(ikR)Ht(R); w is shared equally by the minimisers of
# |R+T| (WS) or |d+T| (MDRS). Under test: MDRS is covariant under tau_n->tau_n+L_n and under
# symmetries that keep the T lattice and map each function onto functions sharing one centre,
# WS in general is not; chain (A at 0, B at (s+1/2)a, h=-t exp(-|d|/lam), N odd, |s+1/2|<=N/2):
# WS splitting at pi/a = 2t cosh((s+1/2)a/lam)/(cosh(a/2lam) sinh(Na/2lam)); honeycomb 4x4:
# WS H_AB(K)=Ht(1,1)+1.5 Ht(2,-1); error bound B=2 sum_R (1-w)|H(R)|. Units eV, angstrom.
import numpy as np
from itertools import product
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

class Crystal:
    def __init__(self, A, N, tau, hop, nmax, mix=None):
        self.A, self.N, self.tau = np.array(A, float), np.array(N), np.array(tau, float)
        dim = len(N)
        self.n = np.array(list(product(range(-nmax, nmax + 1), repeat=dim)))
        self.R = self.n @ self.A
        self.H = hop(self.sep(self.tau))
        if mix is not None:
            self.H = mix @ self.H @ mix.T
        self.B = 2 * np.pi * np.linalg.inv(self.A).T
        self.q = (np.array(list(product(*[range(x) for x in N]))) / self.N) @ self.B
        back = np.exp(-1j * self.R @ self.q.T) / len(self.q)
        self.Ht = np.einsum('rq,qmn->rmn', back, self.exact(self.q))
        self.T = (np.array(list(product(range(-3, 4), repeat=dim))) * self.N) @ self.A
        self.cls = np.ravel_multi_index(tuple((self.n % self.N).T), tuple(N))
    def sep(self, c):
        return self.R[:, None, None, :] + c[None, None, :, :] - c[None, :, None, :]
    def exact(self, k):
        return np.einsum('kr,rmn->kmn', np.exp(1j * np.atleast_2d(k) @ self.R.T), self.H)
    def weights(self, rule, centres=None, tol=1e-5):
        c = self.tau if centres is None else centres
        d = self.sep(0 * c if rule == 'WS' else c)
        dist = np.linalg.norm(d[:, None] + self.T[None, :, None, None, :], axis=-1)
        edge = dist.min(axis=1) + tol
        return (np.linalg.norm(d, axis=-1) <= edge) / (dist <= edge[:, None]).sum(axis=1)
    def interp(self, k, w):
        keep = w.any(axis=(1, 2))
        ph = np.exp(1j * np.atleast_2d(k) @ self.R[keep].T)
        return np.einsum('kr,rmn->kmn', ph, (w * self.Ht)[keep])
    def class_sum(self, x):
        out = np.zeros((len(self.q),) + x.shape[1:], x.dtype)
        np.add.at(out, self.cls, x)
        return out
    def at(self, n):
        return int(np.where((self.n == np.array(n)).all(axis=1))[0][0])

bands = np.linalg.eigvalsh
def split(H): return np.diff(bands(H), axis=1).min(axis=1)
def dag(M): return M.conj().transpose(0, 2, 1)
def s_hop(t, lam): return lambda d: -t * np.exp(-np.linalg.norm(d, axis=-1) / lam)
def general_checks(c, k):
    assert abs(c.Ht - c.class_sum(c.H)[c.cls]).max() < 1e-10   # transform = replica sum
    for rule in ('WS', 'MD'):
        w = c.weights(rule)
        assert abs(c.class_sum(w) - 1).max() < 1e-12
        assert abs(c.interp(c.q, w) - c.exact(c.q)).max() < 1e-10
        HI = c.interp(k, w)
        assert abs(HI - dag(HI)).max() < 1e-10
        bound = 2 * ((1 - w) * abs(c.H)).sum(axis=0)
        assert (abs(HI - c.exact(k)).max(axis=0) <= bound + 1e-10).all()
        assert abs(bands(HI) - bands(c.exact(k))).max() <= np.linalg.norm(bound, 2) + 1e-10

# ---------------- two-site chain ----------------
a, lam, t, N = 3.0, 1.5, 5.0, 5
L = N * a
def chain(n, s, mix=None):
    return Crystal([[a]], [n], [[0.0], [(s + 0.5) * a]], s_hop(t, lam), 30, mix)
def gap_formula(n, s):
    return 2 * t * np.cosh((s + .5) * a / lam) / (np.cosh(a / 2 / lam) * np.sinh(n * a / 2 / lam))
zb = np.array([[np.pi / a]])
kl = np.linspace(0, 2 * np.pi / a, 1201)[:, None]
c0 = chain(N, 0)
general_checks(c0, kl)
eps = lambda x: -t * np.sinh(a / 2 / lam) / (np.cosh(a / 2 / lam) - np.cos(x * a / 2))
closed = np.sort(np.hstack([eps(kl), eps(kl + 2 * np.pi / a)]), axis=1)
assert abs(bands(c0.exact(kl)) - closed).max() < 1e-11
print(f"chain: a={a} A, lam={lam} A, t={t} eV, N={N}, L={L} A, pi/a={np.pi/a:.4f} 1/A")
print(f"nearest hopping h(a/2) = {c0.H[c0.at([0]),0,1]:.4f} eV")
print(f"exact crossing energy at pi/a = {bands(c0.exact(zb))[0,0]:.4f} eV")
for j in range(N):
    d = (j + .5) * a
    assert abs(c0.Ht[c0.at([j]), 0, 1] + t * np.cosh((L / 2 - d) / lam) / np.sinh(L / 2 / lam)) < 1e-11
    if d <= L / 2:
        print(f"d={d:.1f} A: h={c0.H[c0.at([j]),0,1]:.5f} eV, aliased={c0.Ht[c0.at([j]),0,1].real:.5f} eV")
for n in (3, 5, 7, 9):
    for s in range(-(n + 1) // 2, (n - 1) // 2 + 1):
        c = chain(n, s)
        assert abs(split(c.interp(zb, c.weights('WS')))[0] - gap_formula(n, s)) < 1e-9
        assert split(c.interp(zb, c.weights('MD')))[0] < 1e-10
    c = chain(n, 0)
    print(f"N={n}, s=0: WS splitting at pi/a = {split(c.interp(zb, c.weights('WS')))[0]:.5f} eV")
c = chain(4, 1)
assert split(c.interp(zb, c.weights('WS')))[0] < 1e-10       # even N: pi/a on the grid
wW, wM = c0.weights('WS'), c0.weights('MD')
for s in (-1, 0, 1, 2):
    c = chain(N, s)
    w, wm = c.weights('WS'), c.weights('MD')
    slid = np.exp(-1j * kl[:, 0] * s * a) * c0.interp(kl, np.roll(wW, s, axis=0))[:, 0, 1]
    assert abs(c.interp(kl, w)[:, 0, 1] - slid).max() < 1e-10   # sliding window
    assert abs(bands(c.interp(kl, wm)) - bands(c0.interp(kl, wM))).max() < 1e-10
    eW = abs(bands(c.interp(kl, w)) - closed).max()
    eM = abs(bands(c.interp(kl, wm)) - closed).max()
    bW = 2 * ((1 - w) * abs(c.H)).sum(axis=0)[0, 1]
    print(f"s={s}: WS split={split(c.interp(zb,w))[0]:.4f} eV, B_AB={bW:.4f} eV, "
          f"max band err WS={eW:.4f} MDRS={eM:.4f} eV")
gap0 = split(c0.interp(zb, wW))[0]
assert abs(split(c0.interp(kl, wW)).min() - gap0) < 1e-9
print(f"WS s=0 minimum splitting over k = {gap0:.5f} eV = {gap0/HARTREE:.6f} hartree")
print(f"MDRS splitting at pi/a = {split(c0.interp(zb, wM))[0]:.1e} eV")
for w in (wW, wM):                                           # error identity and bound
    err = np.zeros(len(kl), complex)
    for i in np.where(w[:, 0, 1] > 0)[0]:
        R = c0.R[i, 0]
        for T in L * np.array([j for j in range(-5, 6) if j]):
            h = -t * np.exp(-abs(R + T + a / 2) / lam)
            err += w[i, 0, 1] * h * np.exp(1j * kl[:, 0] * R) * (1 - np.exp(1j * kl[:, 0] * T))
    assert abs(err - (c0.interp(kl, w) - c0.exact(kl))[:, 0, 1]).max() < 1e-10
    bAB = 2 * ((1 - w) * abs(c0.H)).sum(axis=0)[0, 1]
    assert abs(bAB - 2 * t * np.exp(-L / 2 / lam) / np.tanh(a / 2 / lam)) < 1e-11
print(f"MDRS bound B_AB = {bAB:.4f} eV")
for _ in range(300):                                         # random admissible weights
    w = rng.random(len(c0.n)) ** 6 * (abs(c0.n[:, 0]) <= N)
    w = w / c0.class_sum(w)[c0.cls]
    assert 2 * ((1 - w) * abs(c0.H[:, 0, 1])).sum() >= bAB - 1e-12
delta = 1e-3
noisy = c0.tau + np.array([[0.0], [delta]])
gN = split(c0.interp(zb, c0.weights('MD', noisy, 1e-5)))[0]
gT = split(c0.interp(zb, c0.weights('MD', noisy, 1e-2)))[0]
assert abs(gN - gap_formula(N, 0)) < 1e-9 and gT < 1e-10
print(f"centre error {delta} A: MDRS split {gN:.5f} eV (tol 1e-5 A), {gT:.1e} eV (tol 1e-2 A)")
O = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
cm = chain(N, 0, O)
mixed = np.diag(O @ np.diag(c0.tau[:, 0]) @ O.T)[:, None]
gB = split(cm.interp(zb, cm.weights('MD', mixed)))[0]
assert abs(gB - gap_formula(N, 0)) < 1e-9
print(f"mixed pair, centres {mixed[0,0]:.3f}, {mixed[1,0]:.3f} A: MDRS split {gB:.5f} eV")

# ---------------- honeycomb, one s orbital per site ----------------
ah, lh, th, tsig, tpi = 2.5, 1.0, 10.0, 10.0, 3.0
A = ah * np.array([[1, 0], [.5, np.sqrt(3) / 2]])
frac = np.array([[0, 0], [1 / 3, 1 / 3]])
h0 = Crystal(A, [4, 4], frac @ A, s_hop(th, lh), 20)
G = h0.B[1] - h0.B[0]
K = G / 3
kr = rng.random((60, 2)) @ h0.B
S = np.array([[-.5, -np.sqrt(3) / 2], [np.sqrt(3) / 2, -.5]])
general_checks(h0, kr)
wW, wM = h0.weights('WS'), h0.weights('MD')
print(f"honeycomb: a={ah} A, lam={lh} A, t={th} eV, grid 4x4, |K|={np.linalg.norm(K):.4f} 1/A")
dAB = np.round(np.linalg.norm(h0.sep(h0.tau)[:, 0, 1], axis=1), 6)
for r in np.unique(dAB[wM[:, 0, 1] > 0]):
    m = (dAB == r) & (wM[:, 0, 1] > 0)
    print(f"MDRS A-B shell d={r:.3f} A: {m.sum()} vectors, weight {wM[m,0,1][0]:.4f}")
def alias(n1, n2):
    return sum(-th * np.exp(-np.linalg.norm(np.array([n1 + 4 * p + 1 / 3, n2 + 4 * r + 1 / 3]) @ A) / lh)
               for p in range(-6, 7) for r in range(-6, 7))
gK = split(h0.interp(K, wW))[0]
assert abs(h0.interp(K, wW)[0, 0, 1] - (alias(1, 1) + 1.5 * alias(2, -1))) < 1e-10
assert abs(gK - 2 * abs(alias(1, 1) + 1.5 * alias(2, -1))) < 1e-10
assert split(h0.exact(K))[0] < 1e-10 and split(h0.interp(K, wM))[0] < 1e-10
print(f"aliased h(1,1)={alias(1,1):.5f} eV, h(2,-1)={alias(2,-1):.5f} eV")
print(f"WS splitting at K = {gK:.4f} eV = {gK/HARTREE:.6f} hartree")
print(f"MDRS splitting at K = {split(h0.interp(K, wM))[0]:.1e} eV")
x0 = brentq(lambda x: h0.interp(x * G, wW)[0, 0, 1].real, .25, .5, xtol=1e-14)
assert split(h0.interp(x0 * G, wW))[0] < 1e-9 and abs(x0 - 1 / 3) > 1e-3
print(f"WS crossing at x={x0:.5f} (b2-b1), shift from K = {(x0-1/3)*np.linalg.norm(G):.4f} 1/A")
shift = np.array([.8, .1])
h1 = Crystal(A, [4, 4], ((frac + shift) % 1) @ A, s_hop(th, lh), 20)
w1 = h1.weights('WS')
dW = abs(bands(h1.interp(kr, w1)) - bands(h0.interp(kr, wW))).max()
dM = abs(bands(h1.interp(kr, h1.weights('MD'))) - bands(h0.interp(kr, wM))).max()
assert dW > 1e-2 and dM < 1e-10
assert abs(bands(h1.interp(kr @ S.T, w1)) - bands(h0.interp(kr, wW))).max() < 1e-10
print(f"origin shift ({shift[0]},{shift[1]}) wrapped: band change WS {dW:.4f}, MDRS {dM:.1e} eV")
ex = bands(h0.exact(kr))
print(f"max band error, {len(kr)} random k: WS {abs(bands(h0.interp(kr,wW))-ex).max():.4f}, "
      f"MDRS {abs(bands(h0.interp(kr,wM))-ex).max():.4f} eV")
h45 = Crystal(A, [4, 5], frac @ A, s_hop(th, lh), 20)
g45 = split(h45.interp(K, h45.weights('MD')))[0]
assert g45 > 1e-3
print(f"4x5 grid: MDRS splitting at K = {g45:.4f} eV")

# ---------------- honeycomb, px and py per site (Slater-Koster) ----------------
def p_hop(d):
    r = np.linalg.norm(d, axis=-1)
    u = d / np.where(r > 1e-9, r, 1.0)[..., None]
    H = np.zeros_like(r)
    for m, n in product(range(4), repeat=2):
        uu = u[:, m, n, m % 2] * u[:, m, n, n % 2]
        H[:, m, n] = np.exp(-r[:, m, n] / lh) * (tsig * uu - tpi * ((m % 2 == n % 2) - uu))
    return H
taup = np.repeat(frac @ A, 2, axis=0)
p0 = Crystal(A, [4, 4], taup, p_hop, 20)
general_checks(p0, kr)
pW, pM = p0.weights('WS'), p0.weights('MD')
Lg = np.array([0 * A[0], 0 * A[0], -A[0], -A[0]])
U = np.exp(-1j * (kr @ S.T) @ Lg.T)[:, :, None] * np.kron(np.eye(2), S)[None]
c3 = lambda f: abs(f(kr @ S.T) - U @ f(kr) @ dag(U)).max()
vE, vM, vW = c3(p0.exact), c3(lambda k: p0.interp(k, pM)), c3(lambda k: p0.interp(k, pW))
assert vE < 1e-10 and vM < 1e-10 and vW > 1e-2
print(f"p model: t_sigma={tsig} eV, t_pi={tpi} eV")
print(f"C3 violation of H: exact {vE:.1e}, MDRS {vM:.1e}, WS {vW:.4f} eV")
sE, sM, sW = split(p0.exact(K))[0], split(p0.interp(K, pM))[0], split(p0.interp(K, pW))[0]
assert sE < 1e-10 and sM < 1e-10 and sW > 1e-3
print(f"p doublet splitting at K: MDRS {sM:.1e}, WS {sW:.4f} eV")
Ln = np.array([[1, 0], [0, -1], [-1, 1], [2, 0]]) @ A
p1 = Crystal(A, [4, 4], taup + Ln, p_hop, 20)
D = np.exp(-1j * kr @ Ln.T)
rM = abs(p1.interp(kr, p1.weights('MD')) - D.conj()[:, :, None] * p0.interp(kr, pM) * D[:, None, :]).max()
rW = abs(bands(p1.interp(kr, p1.weights('WS'))) - bands(p0.interp(kr, pW))).max()
assert rM < 1e-10 and rW > 1e-2
print("relabel L = (1,0),(0,-1),(-1,1),(2,0) in a1,a2")
print(f"MDRS covariance residual {rM:.1e} eV, WS band change {rW:.4f} eV")
print("every check passed")
```

Printed output:

```
chain: a=3.0 A, lam=1.5 A, t=5.0 eV, N=5, L=15.0 A, pi/a=1.0472 1/A
nearest hopping h(a/2) = -1.8394 eV
exact crossing energy at pi/a = -3.8080 eV
d=1.5 A: h=-1.83940 eV, aliased=-1.84010 eV
d=4.5 A: h=-0.24894 eV, aliased=-0.25351 eV
d=7.5 A: h=-0.03369 eV, aliased=-0.06738 eV
N=3, s=0: WS splitting at pi/a = 0.99822 eV
N=5, s=0: WS splitting at pi/a = 0.13477 eV
N=7, s=0: WS splitting at pi/a = 0.01824 eV
N=9, s=0: WS splitting at pi/a = 0.00247 eV
s=-1: WS split=0.1348 eV, B_AB=0.0885 eV, max band err WS=0.1111 MDRS=0.0571 eV
s=0: WS split=0.1348 eV, B_AB=0.0885 eV, max band err WS=0.1111 MDRS=0.0571 eV
s=1: WS split=0.8793 eV, B_AB=0.5772 eV, max band err WS=0.5117 MDRS=0.0571 eV
s=2: WS split=6.4811 eV, B_AB=4.2548 eV, max band err WS=3.4727 MDRS=0.0571 eV
WS s=0 minimum splitting over k = 0.13477 eV = 0.004953 hartree
MDRS splitting at pi/a = 0.0e+00 eV
MDRS bound B_AB = 0.0885 eV
centre error 0.001 A: MDRS split 0.13477 eV (tol 1e-5 A), 0.0e+00 eV (tol 1e-2 A)
mixed pair, centres 0.750, 0.750 A: MDRS split 0.13477 eV
honeycomb: a=2.5 A, lam=1.0 A, t=10.0 eV, grid 4x4, |K|=1.6755 1/A
MDRS A-B shell d=1.443 A: 3 vectors, weight 1.0000
MDRS A-B shell d=2.887 A: 3 vectors, weight 1.0000
MDRS A-B shell d=3.819 A: 6 vectors, weight 1.0000
MDRS A-B shell d=5.204 A: 6 vectors, weight 0.5000
MDRS A-B shell d=5.774 A: 3 vectors, weight 0.3333
aliased h(1,1)=-0.09357 eV, h(2,-1)=-0.11773 eV
WS splitting at K = 0.5403 eV = 0.019857 hartree
MDRS splitting at K = 0.0e+00 eV
WS crossing at x=0.35384 (b2-b1), shift from K = 0.1031 1/A
origin shift (0.8,0.1) wrapped: band change WS 0.3027, MDRS 8.9e-15 eV
max band error, 60 random k: WS 0.4159, MDRS 0.2818 eV
4x5 grid: MDRS splitting at K = 0.1341 eV
p model: t_sigma=10.0 eV, t_pi=3.0 eV
C3 violation of H: exact 1.4e-14, MDRS 9.6e-15, WS 0.5486 eV
p doublet splitting at K: MDRS 8.0e-15, WS 0.3502 eV
relabel L = (1,0),(0,-1),(-1,1),(2,0) in a1,a2
MDRS covariance residual 6.5e-15 eV, WS band change 3.1149 eV
every check passed
```
